# Step bunching on c-plane GaN when successive steps differ

## 1. The criterion and the assumption in it

I model catalyst-referred etching of a vicinal surface as the recession of a train of straight, parallel steps of height $h$. The catalyst supplies reactant uniformly to the terraces, material leaves at the step edges, and no new steps are created. I number the steps in the direction in which they recede, call their positions $x_n(t)$, and write $w_n=x_{n+1}-x_n$ for the width of the terrace ahead of step $n$. A receding step eats into its upper terrace, so the terrace ahead is the upper one and the terrace behind, of width $w_{n-1}$, is the lower one. The train is infinite and has mean width $L$.

Each step draws on its two terraces in proportion to their widths, and the steps have no other interaction:

$$\dot x_n=a\,w_n+b\,w_{n-1}. \tag{1}$$

The coefficients are positive constants with the dimension of inverse time, and the law applies while all widths are positive. I abbreviate $d=a-b$ and $\sigma=a+b$.

With equal widths every step moves at the speed $\sigma L$, and the surface drops at the rate $h\sigma$. I displace the steps from this state by $u_n=Ue^{iqn+st}$, where $q$ is the phase per step. Substitution in (1) gives the growth rate

$$s_0=a(e^{iq}-1)+b(1-e^{-iq})=-d\,(1-\cos q)+i\sigma\sin q. \tag{2}$$

Thus $\mathrm{Re}\,s_0=-(a-b)(1-\cos q)$. For $0<|q|\le\pi$ the spacing evens out if $a>b$, and the steps bunch if $a<b$.

The assumption I examine is that $a$ and $b$ are the same for every step. It enters (2) in two places. First, it makes equal widths produce equal speeds, so that the evenly spaced train is a steady state about which I can perturb. Second, it makes the equations invariant under $n\to n+1$, so that a single amplitude $U$ describes a wave. I now drop this assumption and keep the other premises, which means redoing both the steady state and the perturbation.

## 2. What the symmetry of the c-plane allows

The compiled entry for GaN (Wing 2021) gives the wurtzite structure, space group 186, that is $P6_3mc$. I use three operations of this group:

- a threefold rotation about the $c$ axis;
- a reflection in a plane that contains the $c$ axis and a $\langle1\bar100\rangle$ direction;
- the screw operation, a rotation by $\pi/3$ combined with a shift of half a lattice period along $c$.

I take $h$ to be that half period, one Ga–N bilayer, so that the screw operation carries each terrace level into the next. I also take the terraces to keep the threefold axis and the mirror, and the etching process to have no preferred azimuth or handedness once the sliding direction of the catalyst is averaged.

Let $\varphi$ be the azimuth of the direction of recession, measured from $\langle1\bar100\rangle$, and let $a_n(\varphi)$ be the forward coefficient of step $n$. The three operations require, in turn,

$$a_n(\varphi+2\pi/3)=a_n(\varphi),\qquad a_n(-\varphi)=a_n(\varphi),\qquad a_{n+1}(\varphi)=a_n(\varphi+\pi/3).$$

The first two conditions make $a_n$ a cosine series in $3\varphi$. The third multiplies the $m$th term by $(-1)^m$ on going from one step to the next, so that

$$a_n(\varphi)=\sum_{m\ge0}(-1)^{mn}f_m\cos 3m\varphi, \tag{3}$$

with constants $f_m$. The backward coefficient $b_n$ has a series of the same form.

The terms with even $m$ are common to all steps, and those with odd $m$ change sign from step to step. At $\varphi=\pi/6$, a miscut toward $\langle11\bar20\rangle$, every odd term vanishes and symmetry guarantees the assumption. At $\varphi=0$, a miscut toward $\langle1\bar100\rangle$, symmetry leaves the odd terms free. The law that replaces (1) therefore has period two:

$$\dot x_n=\left[a+(-1)^n\alpha\right]w_n+\left[b+(-1)^n\beta\right]w_{n-1}. \tag{4}$$

From here on $a$ and $b$ are the means over the two kinds of step, and $d$ and $\sigma$ are formed from these means. I call the even steps A and the odd steps B, with the positive coefficients $a_{A,B}=a\pm\alpha$ and $b_{A,B}=b\pm\beta$. I choose the labels so that $\alpha+\beta\ge0$, which makes A the faster step on an evenly spaced train. For $d\ne0$ I define two dimensionless measures of the difference,

$$\eta=\frac{\alpha+\beta}{d},\qquad \mu=\frac{\alpha-\beta}{d}. \tag{5}$$

## 3. The first correction: alternating terraces

I give the terraces ahead of the A steps the width $w_A=L(1-y)$ and those ahead of the B steps the width $w_B=L(1+y)$, which keeps the mean at $L$. An A step has $w_A$ ahead and $w_B$ behind, and a B step has the reverse. Equation (4) gives the speeds

$$v_A=a_Aw_A+b_Aw_B=L\left[\sigma-d\mu y+d(\eta-y)\right],$$

$$v_B=a_Bw_B+b_Bw_A=L\left[\sigma-d\mu y-d(\eta-y)\right].$$

The terrace ahead of an A step ends at a B step, so $\dot w_A=v_B-v_A$. In terms of $y$ this reads $\dot y=-2d\,(y-\eta)$, and a train that starts evenly spaced follows

$$y(t)=\eta\left(1-e^{-2dt}\right). \tag{6}$$

For $d>0$ the widths relax, with time constant $1/(2d)$, toward the state $y=\eta$. In that state both kinds of step have the same speed $v$:

$$w_{A,B}=L(1\mp\eta),\qquad \omega\equiv\frac vL=\sigma-d\eta\mu. \tag{7}$$

The removal rate is $h\omega$. It differs from $h\sigma$ at second order in $\alpha$ and $\beta$, whereas the widths change at first order. The first correction to "the spacing evens out" is therefore that the spacing tends to a narrow–wide pattern of relative amplitude $\eta$. The denominator of $\eta$ is $a-b$, so a fixed difference between the steps produces a growing amplitude as the threshold $a=b$ is approached.

The state (7) lies within the range of (4) if its narrow terrace has positive width. For $d>0$ this requires $\eta<1$, that is

$$a-b>\alpha+\beta,\qquad\text{or equivalently}\qquad a_B>b_A. \tag{8}$$

The second form follows from $a_B-b_A=d(1-\eta)$. It compares the two speeds as the narrow terrace closes: the leading B step then moves at $2La_B$ and the trailing A step at $2Lb_A$, and the terrace reopens if the leader is faster.

## 4. The growth rate with two kinds of step

Equation (4) is linear, so displacements from the steady state obey it as well. I write $u_n=U_Ae^{iqn+st}$ for even $n$ and $u_n=U_Be^{iqn+st}$ for odd $n$. Replacing $q$ by $q+\pi$ amounts to changing the sign of $U_B$, so I restrict the phase to $-\pi/2<q\le\pi/2$ and obtain two roots at each $q$. The amplitudes satisfy

$$(s+a_A-b_A)\,U_A=(a_Ae^{iq}-b_Ae^{-iq})\,U_B,$$

$$(s+a_B-b_B)\,U_B=(a_Be^{iq}-b_Be^{-iq})\,U_A.$$

In the determinant the mixed products $a_Ab_B$ and $a_Bb_A$ cancel, leaving

$$s^2+2ds+a_Aa_B(1-e^{2iq})+b_Ab_B(1-e^{-2iq})=0.$$

The definitions (5) give $a_Aa_B-b_Ab_B=d\omega$. For the sum of the two products I define

$$M=2(a_Aa_B+b_Ab_B)=\sigma^2+d^2(1-\eta^2-\mu^2),$$

which is positive because all four coefficients are. The characteristic equation and its roots become

$$s^2+2ds+C=0,\qquad s=-d\pm\sqrt{d^2-C},\qquad C=M\sin^2q-i\,d\omega\sin2q. \tag{9}$$

At $q=0$ the roots are $0$, a rigid shift of the train, and $-2d$, the relaxation already found in (6).

### Sign of the real part

The two roots sum to $-2d$. If $a<b$, one of them has a positive real part at every $q$, so the bunching half of the original criterion survives any alternation.

For $d>0$ I write $C=X+iY$, with $X\ge0$. The real part $\rho\ge0$ of the square root in (9) obeys

$$2\rho^2=|d^2-C|+d^2-X.$$

Both roots decay when $\rho<d$, which is equivalent to $|d^2-C|<d^2+X$. Squaring gives $Y^2<4d^2X$, and for $q\ne0$ this reduces to $\omega^2\cos^2q<M$. The condition is hardest to meet for long waves. Hence all waves with $q\ne0$ decay if $M\ge\omega^2$, and sufficiently long waves grow otherwise. I write $M-\omega^2=d^2G$, with

$$G=1-\eta^2-\mu^2+\frac{2\sigma}{d}\,\eta\mu-\eta^2\mu^2. \tag{10}$$

To find what $G$ measures, I put $s=s_1q+s_2q^2+\dots$ into (9). The first order in $q$ gives $s_1=i\omega$. The second gives $s_1^2+2ds_2+M=0$, so that

$$s=i\omega q-\tfrac12\,d\,G\,q^2+O(q^3). \tag{11}$$

Equation (2) gives $-\tfrac12dq^2$ for the real part in the same limit. Thus $G$ is the factor by which the alternation multiplies the damping of long waves.

### Leading correction at any phase

I set $z=s_0+d=d\cos q+i\sigma\sin q$. Equation (9) can then be written as

$$(s+d)^2=z^2+\Delta,\qquad \Delta=d^2(\eta^2+\mu^2)\sin^2q-i\,d^2\eta\mu\sin2q.$$

There is no term of first order in $\alpha$ and $\beta$, because renumbering the steps by one reverses both signs and cannot change the spectrum. For $|\Delta|\ll|z|^2$ the root that continues $s_0$ is $s_0+\Delta/(2z)$. Taking the real part gives

$$\mathrm{Re}\,s=-d(1-\cos q)+\frac{d^2\left[d(\eta^2+\mu^2)-2\sigma\eta\mu\right]\sin^2q\,\cos q}{2\,(d^2\cos^2q+\sigma^2\sin^2q)}, \tag{12}$$

up to terms of fourth order in $\alpha$ and $\beta$. For small $q$ this reproduces (11) with the quadratic terms of (10).

## 5. Two ways of dividing the difference

The widths in (7) depend on $\alpha+\beta$, while the damping also depends on $\alpha-\beta$. To fix the sign of the correction to the damping I need a further premise, and I work out two choices.

**Common factor.** Suppose each step receives fixed shares of the reactant from its two terraces and uses a fraction that depends on its kind, the remainder being lost. Both of its coefficients then carry the same factor $1\pm\varepsilon$, with $0\le\varepsilon<1$. This means $\alpha=\varepsilon a$ and $\beta=\varepsilon b$, and (5), (7) and (10) give

$$\eta=\varepsilon\,\frac{a+b}{a-b},\qquad \mu=\varepsilon,\qquad \omega=\sigma(1-\varepsilon^2),\qquad G=(1-\varepsilon^2)(1+\eta^2). \tag{13}$$

With $\sigma^2-d^2=4ab$, equation (12) becomes

$$\mathrm{Re}\,s=-d(1-\cos q)-\frac{2\varepsilon^2ab\,d\,\sin^2q\,\cos q}{d^2+4ab\sin^2q}. \tag{14}$$

For $d>0$ and $0<|q|<\pi/2$ this leading correction strengthens the damping.

**Equal yield.** Suppose instead that all the reactant supplied to a terrace is consumed at its two bounding steps. A terrace of width $w$ ahead of an A step adds $(a_A+b_B)w$ to the sum of their speeds, and one ahead of a B step adds $(a_B+b_A)w$. A uniform supply makes these contributions equal, so $\alpha=\beta$ and

$$\mu=0,\qquad \omega=\sigma,\qquad G=1-\eta^2. \tag{15}$$

Here the removal rate is unchanged and the damping of long waves is weakened.

For both choices, condition (8) implies $G>0$. For general coefficients the two conditions are independent. With $a_A:a_B:b_A:b_B=3:6:5:1$ I find $a>b$ and $\eta=1/3$, so the steady state exists, but $G$ equals −12.9 and long waves grow.

## 6. When the narrow terrace closes

If $0<a-b<\alpha+\beta$, then $\eta>1$. By (6), an initially even train reaches $y=1$ at the time

$$t_c=\frac1{2d}\ln\frac{\eta}{\eta-1}, \tag{16}$$

when every A step meets the B step ahead of it. To continue I add a contact rule: a step can neither overtake nor push its neighbour.

The leading B step of a pair moves at $a_B$ times the width ahead of the pair. The trailing A step, if free, would move at $b_A$ times the width behind. Since $b_A>a_B$ in this range, the pairs stay closed as long as the widths between them are sufficiently near $2L$.

The pairs are identical steps of height $2h$, and they obey (1) with $a$ replaced by $a_B$ and $b$ by zero. Equation (2) then gives $\mathrm{Re}\,s=-a_B(1-\cos q)$, with $q$ now the phase per pair. The train of double steps is therefore stable against small changes of spacing. Its removal rate is $2ha_B$, which joins the rate $h\omega$ of (7) continuously at $\eta=1$.

## 7. Size of the correction in a model of the GaN surface

I take a c-plane surface miscut toward $\langle1\bar100\rangle$ and etched at $T$ = 300 K, with the common-factor kinetics of (13). The following values are assumed, so the results belong to this model of GaN:

- step height $h$ = 0.25 nm;
- mean terrace width $L$ = 50 nm;
- removal rate of the evenly spaced train $h\sigma$ = 0.02 nm/s;
- ratio of the mean coefficients $a/b$ = 3.

They give $a$ = 0.0600 s⁻¹ and $b$ = 0.0200 s⁻¹, for which (2) predicts even spacing.

I let the fractions used by the two kinds of step follow Arrhenius laws with equal prefactors, the barrier at B exceeding that at A by $\Delta E$. Then $(1+\varepsilon)/(1-\varepsilon)=e^{\Delta E/k_BT}$, or

$$\varepsilon=\tanh\frac{\Delta E}{2k_BT}.$$

When I vary $\Delta E$, I hold the means $a$ and $b$ fixed. Condition (8) reads $a(1-\varepsilon)>b(1+\varepsilon)$ and becomes

$$\frac ab>e^{\Delta E/k_BT},\qquad\text{or}\qquad \Delta E<\Delta E_c=k_BT\ln\frac ab. \tag{17}$$

For the assumed ratio, $\Delta E_c$ is 28.4 meV.

### Widths and threshold

An assumed barrier difference of 10 meV gives $\varepsilon$ = 0.191 and $\eta$ = 0.382. The steady terraces are 30.9 nm and 69.1 nm wide. An even train approaches this pattern with a time constant of 12.5 s, during which the initial removal rate would take off 0.25 nm. The ratio $a/b$ needed to keep single steps apart rises from 1 to 1.47.

### Damping and removal rate

For the same barrier difference $G$ is 1.10, so long waves are damped 10 percent faster than (2) predicts. The removal rate falls by 3.6 percent. At finite phase I compare the leading correction (14) with the root of (9):

| $q$ | Decay rate from (2), s⁻¹ | Increase from (14), percent | Increase from (9), percent |
|---|---|---|---|
| $\pi/20$ | 4.92 × 10⁻⁴ | 10.0 | 9.59 |
| $\pi/8$ | 0.00304 | 6.76 | 6.61 |
| $\pi/4$ | 0.0117 | 2.64 | 2.64 |

In each row the leading correction agrees with the full change to within a tenth of that change, and the relative change decreases as the wave gets shorter.

With the same $a$, $b$ and $\eta$, the equal-yield choice (15) gives the same two widths but $G$ = 0.854, a reduction of the long-wave damping by 15 percent. The widths alone therefore do not determine the sign of the correction to the damping.

### Dependence on the barrier difference

Returning to the common factor, I evaluate (7) and (13) for further assumed values of $\Delta E$ below the threshold:

| $\Delta E$, meV | $\eta$ | $w_B/w_A$ | $G$ | $\omega/\sigma$ |
|---|---|---|---|---|
| 2 | 0.0773 | 1.17 | 1.004 | 0.999 |
| 5 | 0.193 | 1.48 | 1.028 | 0.991 |
| 10 | 0.382 | 2.24 | 1.104 | 0.964 |
| 20 | 0.737 | 6.61 | 1.334 | 0.864 |
| 25 | 0.898 | 18.6 | 1.442 | 0.798 |

An assumed difference of 40 meV lies above the threshold and gives $\eta$ = 1.30. By (16) the steps of an even train meet in pairs after 18.4 s. The surface then carries steps of height 0.50 nm and is removed at 0.0105 nm/s, although $a>b$ still holds for the mean coefficients.

### Dependence on the miscut direction

If I keep the terms $m=0$ and $m=1$ of (3) and of its counterpart for $b_n$, the means do not depend on azimuth and the amplitude of the alternation is $\eta(0)\,|\cos3\varphi|$. For $\Delta E$ = 10 meV, the widths stay within 5 percent of $L$ if the miscut points within 2.5 degrees of $\langle11\bar20\rangle$.

## 8. The corrected criterion

For straight steps obeying the linear law (4) with positive, constant coefficients, a steady train of separate single steps exists and damps every wave with $q\ne0$ when

$$a-b>\alpha+\beta\qquad\text{and}\qquad G\ge0.$$

The second condition follows from the first for common-factor and for equal-yield kinetics. The train that results has the widths $L(1\mp\eta)$, and it is evenly spaced when $\alpha+\beta=0$. For $\alpha=\beta=0$ the criterion reduces to $a>b$, and for $a<b$ the train is unstable whatever the alternation.

In the GaN model with a barrier difference of 10 meV, dropping the assumption of identical steps changes the terrace widths by 38 percent, the damping of long waves by 10 percent and the removal rate by 3.6 percent.